\section*{Minimum vapour pressure and vapour composition over silicon carbide}

\section{Result}

Let Si, Si$_2$C and SiC$_2$ vapours be in equilibrium with solid SiC of fixed 1:1 composition, at fixed temperature, with no other condensed phase present. One variable is still free, and the silicon pressure may serve for it. As it varies, the total pressure passes through a single minimum, and there the vapour contains equal numbers of silicon and carbon atoms.

This minimum can be a stable state if neither graphite nor liquid silicon is supersaturated there. If one of them is, the lowest stable pressure lies at the saturation limit of that phase, and the vapour is then not 1:1. The rough data used below put SiC at 2500 K in this second class: the equal-atom point is supersaturated with graphite.

\section{Setting and conventions}

The vapour is taken as ideal, and the effect of pressure on the solid is at first neglected; both restrictions are examined later. The total pressure $P$ is the sum over the silicon--carbon species. An inert gas, if present, is not counted.

Let $\mu_{\rm Si}$ and $\mu_{\rm C}$ be the chemical potentials per atom. Equilibrium with the solid requires
\begin{equation}
\mu_{\rm Si}+\mu_{\rm C}=\mu_{\rm SiC}, \label{solid}
\end{equation}
where $\mu_{\rm SiC}$, per formula unit, is constant at fixed temperature. Two potentials with one condition leave one free variable.

As reference I take the state in which the vapour is also in equilibrium with graphite, and mark it by a superscript 0. The free variable is
\begin{equation}
x=\frac{p_{\rm Si}}{p^0_{\rm Si}} .
\end{equation}
For an ideal vapour $\mu_{\rm Si}$ exceeds its reference value by $kT\ln x$. By (\ref{solid}), $\mu_{\rm C}$ then lies below its reference value, that of graphite, by the same amount. The carbon activity relative to graphite is therefore
\begin{equation}
a_{\rm C}=\frac1x . \label{ac}
\end{equation}
Graphite is unsaturated for $x>1$ and supersaturated for $x<1$.

\section{The three partial pressures}

Two reactions connect the vapours through the solid:
\begin{align}
\mathrm{SiC(s)+Si}&\rightleftharpoons\mathrm{Si_2C}, &
\frac{p_{\rm Si_2C}}{p_{\rm Si}}&=K_1,\\
\mathrm{2\,SiC(s)}&\rightleftharpoons\mathrm{SiC_2+Si}, &
p_{\rm SiC_2}\,p_{\rm Si}&=K_2 .
\end{align}
The solid has unit activity and does not appear in the constants. The reference state obeys the same two laws, so division by its values removes $K_1$ and $K_2$:
\begin{equation}
p_{\rm Si}=p^0_{\rm Si}\,x,\qquad
p_{\rm Si_2C}=p^0_{\rm Si_2C}\,x,\qquad
p_{\rm SiC_2}=\frac{p^0_{\rm SiC_2}}{x}. \label{pp}
\end{equation}
The two silicon-rich species rise together, and the carbon-rich one falls. With
\begin{equation}
A=p^0_{\rm Si}+p^0_{\rm Si_2C},\qquad B=p^0_{\rm SiC_2},
\end{equation}
the total pressure is
\begin{equation}
P=Ax+\frac Bx . \label{P}
\end{equation}

\section{The minimum and the atom count}

Count atoms in pressure units, that is, as atoms per volume times $kT$. Each molecule contributes its partial pressure once for every atom of the kind counted:
\begin{align}
N_{\rm Si}&=p_{\rm Si}+2p_{\rm Si_2C}+p_{\rm SiC_2},\\
N_{\rm C}&=p_{\rm Si_2C}+2p_{\rm SiC_2}.
\end{align}
Their difference, the silicon excess of the vapour, is
\begin{equation}
E\equiv N_{\rm Si}-N_{\rm C}=p_{\rm Si}+p_{\rm Si_2C}-p_{\rm SiC_2}
=Ax-\frac Bx . \label{E}
\end{equation}
Now differentiate (\ref{P}) with respect to $\ln x$. Since $d/d\ln x=x\,d/dx$, the term $Ax$ reproduces itself and $B/x$ changes sign:
\begin{equation}
\frac{dP}{d\ln x}=Ax-\frac Bx=E . \label{slope}
\end{equation}
The slope of the pressure is the silicon excess. It vanishes if and only if the vapour is 1:1. A second differentiation restores the sign:
\begin{equation}
\frac{d^2P}{d(\ln x)^2}=Ax+\frac Bx=P>0 .
\end{equation}
So the slope rises steadily, from $-\infty$ at $x\to0$ to $+\infty$ at $x\to\infty$. It has one zero, and this is a minimum. Setting $Ax=B/x$ gives
\begin{equation}
x_*=\sqrt{\frac BA},\qquad P_*=A\sqrt{\frac BA}+B\sqrt{\frac AB}=2\sqrt{AB}. \label{min}
\end{equation}

The physical reason lies in (\ref{solid}). A step that raises $\mu_{\rm Si}$ lowers $\mu_{\rm C}$ equally. The first raises the pressure in proportion to the silicon atoms in the vapour, the second lowers it in proportion to the carbon atoms. The two effects cancel when the numbers agree.

Both kinds of species are needed. If $B\to0$ at fixed $A$, then $x_*\to0$ and $P_*\to0$: without a carbon-rich vapour the pressure $Ax$ keeps falling as $x$ is lowered, and no minimum exists at finite $x$.

\section{A sealed vessel}

Squaring (\ref{P}) and (\ref{E}) gives
\begin{align}
P^2&=A^2x^2+2AB+\frac{B^2}{x^2},\\
E^2&=A^2x^2-2AB+\frac{B^2}{x^2}.
\end{align}
Subtraction removes $x$, and with $P_*^2=4AB$
\begin{equation}
P^2=P_*^2+E^2 . \label{hyp}
\end{equation}
The pressure depends on the size of the excess but not on its sign. For $|E|\ll P_*$ the rise is $E^2/2P_*$, of second order, so a small departure from 1:1 hardly shows in the total pressure.

Consider a closed vessel of fixed gas volume with ample SiC. The solid holds equal numbers of both atoms, so any excess in the whole charge must be in the vapour, as long as no other condensed phase forms. The charge then fixes $E$, and (\ref{hyp}) gives the pressure. A charge of stoichiometric SiC has $E=0$ and comes to the minimum without adjustment.

\section{Which part of the curve is stable}

Graphite is not supersaturated if $x\ge1$, by (\ref{ac}). Liquid silicon, treated as pure, is not supersaturated if $p_{\rm Si}$ stays at or below its vapour pressure $p_{\rm Si}^{\rm liq}$. The stable window is therefore
\begin{equation}
1\le x\le x_L,\qquad x_L=\frac{p_{\rm Si}^{\rm liq}}{p_{\rm Si}^0}. \label{window}
\end{equation}
It exists if $x_L\ge1$. For $x_L<1$, SiC itself is unstable against separation into liquid silicon and graphite.

Because $P$ has a single minimum in $\ln x$, falling before it and rising after it, there are three cases.
\begin{enumerate}
\item If $B<A$, then $x_*<1$. The pressure rises throughout the window, and its lowest stable value is $A+B$, at graphite saturation. There $E=A-B>0$: the vapour is silicon-rich.
\item If $A\le B\le Ax_L^2$, then $x_*$ lies in the window. The lowest stable pressure is $2\sqrt{AB}$, and the vapour is 1:1.
\item If $B>Ax_L^2$, then $x_*>x_L$. The lowest stable pressure is $Ax_L+B/x_L$, at liquid saturation, where $E<0$: the vapour is carbon-rich.
\end{enumerate}

In the first case, a sealed charge of stoichiometric SiC can stay at $x_*$ as long as graphite fails to nucleate. Once graphite forms, it takes up carbon until $a_{\rm C}=1$. The vapour then has a silicon excess $A-B$, and since the whole charge is still 1:1, the graphite must hold just as many carbon atoms. The pressure rises by
\begin{equation}
(A+B)-2\sqrt{AB}=\left(\sqrt A-\sqrt B\right)^2 . \label{rise}
\end{equation}
A new solid thus raises the pressure: by lowering the carbon activity it lets the silicon activity grow, and in this case the silicon-rich species outweigh the loss of SiC$_2$.

\section{SiC at 2500 K}

The inputs are rough typical values for SiC. At graphite saturation the pressures are 0.80 Torr for Si, 0.15 Torr for Si$_2$C and 0.25 Torr for SiC$_2$; silicon over its own liquid has 3.5 Torr. The two silicon pressures are good to about one digit. The Si$_2$C and SiC$_2$ pressures are uncertain by factors of two or more, since they depend on poorly known heats of formation. Other plausible values put $A/B$ at this temperature anywhere from about 1.6 to 8, but keep $A>B$. The digits in the results therefore belong to this example and not to real SiC. More are kept below so that the arithmetic can be followed.

First, $A=0.80+0.15=0.95$ Torr and $B=0.25$ Torr. From (\ref{min}),
\begin{align}
x_*&=\sqrt{0.25/0.95}=0.513,\\
P_*&=2\sqrt{0.95\times0.25}=0.975\ \text{Torr}=130\ \text{Pa}.
\end{align}
The partial pressures there are 0.410 Torr of Si, 0.077 Torr of Si$_2$C and 0.487 Torr of SiC$_2$. The first two add up to the third, as (\ref{E}) demands for $E=0$.

The carbon activity at this point is $1/0.513=1.95$. The gain on forming the first graphite is $kT\ln1.95=0.144$ eV per carbon atom, so the state is metastable at best. In a sealed vessel the gain falls to zero as $a_{\rm C}$ approaches 1; its mean over all the graphite formed is 0.069 eV. The stable window runs from $x=1$ to $x_L=3.5/0.80=4.375$, and the equal-atom point lies outside it.

The lowest stable pressure is $0.95+0.25=1.20$ Torr, 23\,\% above $P_*$. The atom counts are
\begin{align}
N_{\rm Si}&=0.80+2(0.15)+0.25=1.35\ \text{Torr},\\
N_{\rm C}&=0.15+2(0.25)=0.65\ \text{Torr},
\end{align}
with a ratio of 2.08. Their difference, 0.70 Torr, is the graphite that a sealed 1:1 charge deposits, expressed as if its atoms were a gas in the same volume. At the other end of the window the pressure is $0.95\times4.375+0.25/4.375=4.21$ Torr.

The sealed-vessel law was tested by minimizing the Helmholtz energy of the vapours and ample SiC under the atom balance, without use of (\ref{pp}). For excesses of $0$, $\pm0.1$ and $\pm0.4$ Torr the totals were 0.9747, 0.9798 and 1.0536 Torr, the same for both signs, in agreement with (\ref{hyp}). When graphite and liquid silicon were also allowed, the 1:1 charge formed graphite, and the pressure became 1.20 Torr. The numerical output lists these values.

\section{More vapour species}

The equal-atom rule does not depend on the choice of three species. A molecule Si$_n$C$_m$ has chemical potential $n\mu_{\rm Si}+m\mu_{\rm C}$. Relative to the reference state this changes by $(n-m)kT\ln x$, so
\begin{equation}
p_{nm}=p^0_{nm}\,x^{\,n-m}.
\end{equation}
Summing and differentiating,
\begin{align}
\frac{dP}{d\ln x}&=\sum(n-m)p_{nm}=N_{\rm Si}-N_{\rm C},\\
\frac{d^2P}{d(\ln x)^2}&=\sum(n-m)^2p_{nm}>0 .
\end{align}
The minimum is again single and again at a 1:1 vapour, if species with $n>m$ and with $n<m$ both occur and all are counted. The law (\ref{hyp}) is narrower: its derivation used $|n-m|=1$ for every species.

Add Si$_2$, C and C$_3$ with rough graphite-saturated pressures of 0.005, 0.001 and 0.003 Torr. The carbon values are set high to make the effect visible: over graphite at 2500 K, thermochemistry gives about 0.0001 Torr for C, and for C$_3$ an uncertain value below the 0.003 Torr used here. The three pressures look negligible, but C$_3$ varies as $a_{\rm C}^3$. At the old minimum it has grown to $0.003\times1.95^3=0.0222$ Torr and carries three carbon atoms per molecule. Si$_2$ has fallen to 0.0013 Torr, and C has risen to 0.002 Torr. The added excess is
\begin{equation}
2(0.0013)-0.002-3(0.0222)\approx-0.066\ \text{Torr}.
\end{equation}
The slope there is now negative, so the minimum moves to larger $x$. The second derivative is about $0.975+4(0.0013)+0.002+9(0.0222)=1.18$ Torr, which gives a shift $\Delta\ln x\approx0.066/1.18=0.056$, or $x\approx0.54$. Direct minimization gives $x=0.543$ and $P=0.998$ Torr, with equal atoms over all six species. The three main species alone then have Si/C $=1.055$. A vapour analysis that misses C$_3$ would thus find the minimum slightly off 1:1; if the graphite-saturated pressures are instead taken as 0.0001 Torr for C and 0.0004 to 0.001 Torr for C$_3$, the ratio is only 1.006 to 1.018, at $x$ between 0.516 and 0.523. The new minimum is still on the graphite-supersaturated side.

\section{Compressible solid and non-ideal vapour}

Let the solid feel the vapour pressure, and let $v_s$ be its volume per formula unit. At fixed temperature (\ref{solid}) becomes
\begin{equation}
d\mu_{\rm Si}+d\mu_{\rm C}=v_s\,dP . \label{gds}
\end{equation}
With $c_{\rm Si}$ and $c_{\rm C}$ the atoms per volume of vapour, the Gibbs--Duhem relation of the vapour, ideal or not, is
\begin{equation}
dP=c_{\rm Si}\,d\mu_{\rm Si}+c_{\rm C}\,d\mu_{\rm C}.
\end{equation}
Inserting $d\mu_{\rm C}=v_s\,dP-d\mu_{\rm Si}$ and collecting $dP$,
\begin{equation}
(1-c_{\rm C}v_s)\,dP=(c_{\rm Si}-c_{\rm C})\,d\mu_{\rm Si}.
\end{equation}
For a vapour much more dilute than the solid the left factor is positive. The pressure is then stationary where $c_{\rm Si}=c_{\rm C}$, as before. The value of the pressure does change, but here by very little: with a rough molar volume of 12.5 cm$^3$/mol, $V_mP_*/RT=7.8\times10^{-8}$.

The fixed composition of the solid matters more in principle. If the solid held $s_{\rm Si}$ and $s_{\rm C}$ atoms per volume, its own Gibbs--Duhem relation at $dP=0$ would read $s_{\rm Si}d\mu_{\rm Si}+s_{\rm C}d\mu_{\rm C}=0$. Together with the vapour relation this requires $c_{\rm Si}/c_{\rm C}=s_{\rm Si}/s_{\rm C}$. The general condition is equal composition of vapour and solid; it means 1:1 because the solid is 1:1.

\section{Equal atoms are not equal fluxes}

Let the vapour escape through a small orifice into vacuum. Each species leaves at a rate proportional to $p/\sqrt M$, with $M$ its molar mass. Equal losses of both atoms require
\begin{equation}
\frac{p_{\rm Si}}{\sqrt{M_{\rm Si}}}+\frac{p_{\rm Si_2C}}{\sqrt{M_{\rm Si_2C}}}
=\frac{p_{\rm SiC_2}}{\sqrt{M_{\rm SiC_2}}},
\end{equation}
and with (\ref{pp})
\begin{equation}
x_f^2=\frac{p^0_{\rm SiC_2}/\sqrt{M_{\rm SiC_2}}}
{p^0_{\rm Si}/\sqrt{M_{\rm Si}}+p^0_{\rm Si_2C}/\sqrt{M_{\rm Si_2C}}}.
\end{equation}
For the example $x_f=0.453$, below $x_*=0.513$. Silicon atoms, the lightest and here the main silicon-rich species, escape faster, so equal losses need a vapour poorer in silicon: its Si/C ratio is 0.896. The pressure is 0.982 Torr, less than 1\,\% above the minimum, since the curve is flat there. Steady loss of SiC as a whole is therefore a different condition from least pressure. With $a_{\rm C}=1/x_f=2.2$ this state is even more supersaturated with graphite than the minimum, so for these data it too is metastable at best.

\section{Heating, and real growth}

With constant reaction enthalpies $H_i$, the graphite-saturated pressures follow
\begin{equation}
p_i^0(T)=p_i^0(T_0)\exp\left[\frac{H_i}{R}\left(\frac1{T_0}-\frac1T\right)\right],\qquad T_0=2500\ \text{K}.
\end{equation}
Since $x_*^2=B/A$,
\begin{equation}
2\,\frac{d\ln x_*}{dT}=\frac{1}{RT^2}\left[H_{\rm SiC_2}-\frac{p^0_{\rm Si}H_{\rm Si}+p^0_{\rm Si_2C}H_{\rm Si_2C}}{A}\right].
\end{equation}
Rough enthalpies are 510, 655 and 660 kJ/mol for Si, Si$_2$C and SiC$_2$. The weighted mean of the first two is $(0.80\times510+0.15\times655)/0.95=533$ kJ/mol, less than 660. Heating thus moves the equal-atom point towards the stable window.

With the three main species it would reach $x_*=1$ at 3450 K. This figure is uncertain by hundreds of kelvin: with the pressures at 2500 K held, raising $H_{\rm SiC_2}$ by 15 kJ/mol brings it to about 3240 K, and lowering it by as much, to about 4000 K. The minor species shift it too, by an amount and in a direction that depend on their pressures. It lies above the rough decomposition temperature of SiC, 3100 K, where real SiC gives graphite and a liquid that holds dissolved carbon. With the pure liquid of (\ref{window}) and a vaporization enthalpy of 385 to 395 kJ/mol for liquid silicon, the window would close later, near 3300 to 3400 K, still below 3450 K; the margin is narrow, and at 400 kJ/mol the order would reverse. If the SiC$_2$ pressure is doubled and all else held, the crossing falls to 2818 K. These data do not settle whether a stable 1:1 minimum exists at some high temperature. At 2500 K, $A/B$ would have to be too large by a factor of 3.8 to bring the point into the window. An error of $RT\ln3.8=28$ kJ/mol in the free energy of SiC$_2$ would be enough, and less if the Si$_2$C pressure is also too high. The conclusion therefore holds for the data used here, and better data could change it.

Consider sublimation growth of SiC crystals near the temperature of the example, in a graphite crucible under an inert gas. The crucible breaks the assumption of SiC alone. If it keeps the vapour at graphite saturation, the model's silicon--carbon pressure at 2500 K goes from 0.97 to 1.20 Torr and its Si/C ratio from 1 to about 2; other plausible data for Si$_2$C and SiC$_2$ give a ratio between about 1.2 and 2.1, silicon-rich in each case. A source that loses this vapour loses more silicon than carbon and is left with graphite. Temperature gradients and transport through the inert gas lie outside this equilibrium model, as does carbon dissolved in liquid silicon, which would alter $x_L$. In chemical vapour deposition, hydrogen and chlorine compounds add further variables, and the rule cannot be carried over without treating them.

\section*{Table of computed values}
\begin{verbatim}
temperature: 2500 K
rough inputs at graphite saturation:
  Si: 0.80 Torr, enthalpy 510 kJ/mol
  Si2C: 0.15 Torr, enthalpy 655 kJ/mol
  SiC2: 0.25 Torr, enthalpy 660 kJ/mol
Si over liquid Si (rough): 3.5 Torr
A: 0.95 Torr;  B: 0.25 Torr
equal-atom point, SiC alone:
  x: 0.513;  carbon activity: 1.949
  Si: 0.4104 Torr
  Si2C: 0.0769 Torr
  SiC2: 0.4873 Torr
  total pressure: 0.9747 Torr = 129.9 Pa
  drive to form graphite: 0.144 eV per C atom
sealed vessel, SiC alone, from free energy:
  Si-C excess -0.4 Torr: total 1.0536 Torr
  Si-C excess -0.1 Torr: total 0.9798 Torr
  Si-C excess +0.0 Torr: total 0.9747 Torr
  Si-C excess +0.1 Torr: total 0.9798 Torr
  Si-C excess +0.4 Torr: total 1.0536 Torr
stable window of x: 1 to 4.375
stable minimum, at graphite saturation:
  total pressure: 1.200 Torr
  Si atoms: 1.350 Torr
  C atoms: 0.650 Torr
  Si/C atom ratio: 2.08
  graphite formed: 0.700 Torr equivalent
  rise over SiC alone: 23.1 %
total at liquid-Si saturation: 4.21 Torr
A/B, error needed to reach window: factor 3.8
with minor species (rough, at graphite saturation):
  Si2: 0.005 Torr
  C: 0.001 Torr
  C3: 0.003 Torr
  x at minimum: 0.543
  total at minimum: 0.9983 Torr
  Si/C in the three main species: 1.055
SiC molar volume (rough): 12.5 cm3/mol
solid-volume term Vm*P/(R*T): 7.8e-08
equal-flux point: x = 0.453
  total pressure there: 0.9824 Torr
  vapour Si/C there: 0.896
equal-atom point enters window: 3450 K
  with SiC2 pressure doubled: 2818 K
SiC decomposition (rough input): 3100 K
\end{verbatim}
